**Sigma coupling between metal d_z2 and chalcogen p_z at the special bond angle**

For a bond at angle θ to the layer normal, with n = cos θ taken from chalcogen to metal, the two-centre coupling is E = ½n(3n² − 1)V_σ + √3 n(1 − n²)V_π, where V_σ and V_π are the pd integrals in the bond frame. At n = 1/√3, or θ = 54.74°, the σ term vanishes and E = (2/3)V_π. The program asserts the products of the orbital amplitudes, the root and the slope of the σ coefficient by angular quadrature. It also asserts that directly integrated couplings of Gaussian orbitals, for tilted bonds, agree with the formula built from upright-bond integrals. For round parameters in the rough regime of monolayer MoS2, the output gives a bond angle of 49.11° and a σ contribution of −0.28 eV beside a π contribution of 0.91 eV. Reaching the special angle at fixed bond length takes 8.0% in-plane strain. The output also sizes two neglected effects: bond tilting at 300 K restores about 0.06 eV of σ coupling (root mean square), and three-centre terms in the illustrative Gaussian model add 0.16 eV to the whole p_z–d_z2 coupling before and 0.02 eV after first-order symmetric removal of orbital overlap. The 0.02 eV is a balance of larger contributions of opposite sign from different neighbours and depends on the chosen widths, so it does not measure how far three-centre terms disturb the σ zero.

## Program and output

```python
# Result under test: for a chalcogen p_z and a metal d_z2 orbital whose bond makes
# the angle theta with the layer normal z (n = cos theta, vector from p to d),
#   E = n(3n^2-1)/2 * V_sigma + sqrt(3) n(1-n^2) * V_pi   (two-centre approximation).
# The sigma term vanishes at cos theta = 1/sqrt(3), leaving E = (2/3) V_pi.
# V_sigma, V_pi: pd coupling integrals in the bond frame. Lengths nm, energies eV.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

Z_AXIS = np.array([0.0, 0.0, 1.0])
X_AXIS = np.array([1.0, 0.0, 0.0])
Y_AXIS = np.array([0.0, 1.0, 0.0])


def bond_frame(theta):
    s, c = np.sin(theta), np.cos(theta)
    return np.array([s, 0, c]), np.array([c, 0, -s]), Y_AXIS


def p_shape(r, axis):
    return r @ axis


def d_axial(r, axis):
    return (3 * (r @ axis) ** 2 - np.sum(r * r, axis=-1)) / 2


def d_pi(r, u, v):
    return np.sqrt(3) * (r @ u) * (r @ v)


def d_delta(r, v, w):
    return np.sqrt(3) / 2 * ((r @ v) ** 2 - (r @ w) ** 2)


def coefficients_pz(theta):
    n = np.cos(theta)
    return n * (3 * n**2 - 1) / 2, np.sqrt(3) * n * (1 - n**2)


def coefficients_px(theta):
    n, s = np.cos(theta), np.sin(theta)
    return s * (3 * n**2 - 1) / 2, -np.sqrt(3) * s * n**2


def coupling(theta, v_sigma, v_pi):
    a, b = coefficients_pz(theta)
    return a * v_sigma + b * v_pi


# Angular quadrature: amplitudes of the orbitals in the bond frame.
mu, mu_weight = np.polynomial.legendre.leggauss(12)
phi = 2 * np.pi * np.arange(24) / 24
MU, PHI = np.meshgrid(mu, phi, indexing="ij")
sphere = np.stack([np.sqrt(1 - MU**2) * np.cos(PHI),
                   np.sqrt(1 - MU**2) * np.sin(PHI), MU], axis=-1)
solid_angle = mu_weight[:, None] * np.full(24, 2 * np.pi / 24)[None, :]


def d_amplitudes(theta):
    u, v, w = bond_frame(theta)
    target = d_axial(sphere, Z_AXIS)
    parts = (d_axial(sphere, u), d_pi(sphere, u, v), d_delta(sphere, v, w))
    return np.array([5 / (4 * np.pi) * np.sum(solid_angle * target * q)
                     for q in parts])


def p_amplitudes(theta):
    u, v, _ = bond_frame(theta)
    target = p_shape(sphere, Z_AXIS)
    return np.array([3 / (4 * np.pi) * np.sum(solid_angle * target * p_shape(sphere, q))
                     for q in (u, v)])


magic = np.arccos(1 / np.sqrt(3))
root = brentq(lambda t: d_amplitudes(t)[0], 0.5, 1.3, xtol=1e-13)
assert abs(root - magic) < 1e-10
for angle in np.radians([0, 20, 45, 70, 90]):
    product = p_amplitudes(angle) * d_amplitudes(angle)[:2]
    assert np.allclose(product, coefficients_pz(angle), atol=1e-12)
weights = d_amplitudes(magic) ** 2
assert np.allclose(weights, [0, 2 / 3, 1 / 3], atol=1e-12)


def projected_sigma(theta):
    return p_amplitudes(theta)[0] * d_amplitudes(theta)[0]


slope = (projected_sigma(magic + 1e-4) - projected_sigma(magic - 1e-4)) / 2e-4
assert abs(slope + np.sqrt(2 / 3)) < 1e-6

# Example: round parameters, rough regime of monolayer MoS2.
lattice, half_thickness = 0.32, 0.16
V_sigma, V_pi = -3.0, 1.4
lateral = lattice / np.sqrt(3)
bond = np.hypot(lateral, half_thickness)
theta_prism = np.arctan2(lateral, half_thickness)
lattice_magic = np.sqrt(3) * bond * np.sin(magic)
height_magic = bond * np.cos(magic)
strain = lattice_magic / lattice - 1


def rotate_z(vector, degrees):
    a = np.radians(degrees)
    matrix = np.array([[np.cos(a), -np.sin(a), 0],
                       [np.sin(a), np.cos(a), 0], [0, 0, 1]])
    return matrix @ vector


metal = bond * bond_frame(magic)[0]
assert abs(metal @ rotate_z(metal, 120)) < 1e-12
# Distance between two metals bonded to the same chalcogen is the lattice constant.
assert abs(np.linalg.norm(metal - rotate_z(metal, 120)) - lattice_magic) < 1e-12
bond_angle = np.degrees(np.arccos(metal @ rotate_z(metal, 120) / bond**2))

# Direct integrals: Gaussian orbitals, p at the origin and d at the metal site.
width_p, width_d, width_well = 0.12, 0.10, 0.08
alpha, beta, gamma = width_p**-2, width_d**-2, width_well**-2
norm_p = ((np.pi / (2 * alpha)) ** 1.5 / (4 * alpha)) ** -0.5
norm_d = ((np.pi / (2 * beta)) ** 1.5 * 3 / (16 * beta**2)) ** -0.5
step = 0.02
ticks = step * np.arange(-30, 31)
box = np.stack(np.meshgrid(ticks, ticks, ticks, indexing="ij"), axis=-1).reshape(-1, 3)


def p_orbital(points, axis):
    return norm_p * p_shape(points, axis) * np.exp(-alpha * np.sum(points**2, axis=1))


def d_orbital(points, site, shape, *axes):
    r = points - site
    return norm_d * shape(r, *axes) * np.exp(-beta * np.sum(r**2, axis=1))


def wells(points, centres):
    return -sum(np.exp(-gamma * np.sum((points - q) ** 2, axis=1)) for q in centres)


def pair_integral(theta, p_axis, shape, *axes):
    site = bond * bond_frame(theta)[0]
    points = box + site / 2
    potential = wells(points, [np.zeros(3), site])
    return step**3 * np.sum(p_orbital(points, p_axis) * potential
                            * d_orbital(points, site, shape, *axes))


raw_sigma = pair_integral(0.0, Z_AXIS, d_axial, Z_AXIS)
raw_pi = pair_integral(0.0, X_AXIS, d_pi, Z_AXIS, X_AXIS)
assert raw_sigma < 0 < raw_pi
scale = abs(raw_sigma)
for angle in [np.radians(25), theta_prism, magic, np.radians(75),
              np.pi / 2, np.pi - magic]:
    for axis, rule in ((Z_AXIS, coefficients_pz), (X_AXIS, coefficients_px)):
        a, b = rule(angle)
        direct = pair_integral(angle, axis, d_axial, Z_AXIS)
        assert abs(direct - a * raw_sigma - b * raw_pi) < 1e-8 * scale

# The p orbital along the bond misses d_z2 at the special angle, not at the prism's.
u, v, w = bond_frame(magic)
assert abs(pair_integral(magic, u, d_axial, Z_AXIS)) < 1e-8 * scale
u_prism = bond_frame(theta_prism)[0]
assert abs(pair_integral(theta_prism, u_prism, d_axial, Z_AXIS)) > 0.05 * scale
# Different bond characters do not couple.
for forbidden in (pair_integral(magic, u, d_pi, u, v),
                  pair_integral(magic, v, d_axial, u),
                  pair_integral(magic, u, d_delta, v, w),
                  pair_integral(magic, v, d_delta, v, w)):
    assert abs(forbidden) < 1e-8 * scale

# Three-centre estimate: five other chalcogens and two other metals.
depth = V_sigma / raw_sigma
model_pi = depth * raw_pi
chalcogens = []
for turn in (0, 120, 240):
    lower = metal + rotate_z(-metal, turn)
    upper = lower + np.array([0, 0, 2 * height_magic])
    chalcogens += [upper] if turn == 0 else [lower, upper]
neighbours = chalcogens + [rotate_z(metal, 120), rotate_z(metal, 240)]
assert len(neighbours) == 7
assert np.allclose([np.linalg.norm(q - metal) for q in chalcogens], bond)
points = box + metal / 2
pz = p_orbital(points, Z_AXIS)
dz2 = d_orbital(points, metal, d_axial, Z_AXIS)
assert abs(step**3 * np.sum(pz**2) - 1) < 1e-6
assert abs(step**3 * np.sum(dz2**2) - 1) < 1e-6
outer = depth * wells(points, neighbours)
overlap = step**3 * np.sum(pz * dz2)
three_raw = step**3 * np.sum(pz * outer * dz2)
mean_outer = step**3 * np.sum((pz**2 + dz2**2) * outer) / 2
three_orthogonal = three_raw - overlap * mean_outer

# Bond tilting by zero-point and thermal motion, rough oscillator parameters.
temperature, quantum = 300.0, 0.040
mass_metal, mass_chalcogen = 96.0, 32.0
reduced = mass_metal * mass_chalcogen / (mass_metal + mass_chalcogen)
kT = const.k * temperature / const.e
zero_point = const.hbar**2 / (2 * reduced * const.atomic_mass * quantum * const.e)
variance = zero_point / np.tanh(quantum / (2 * kT))
levels = np.arange(200)
boltzmann = np.exp(-levels * quantum / kT)
level_sum = zero_point * np.sum((2 * levels + 1) * boltzmann) / np.sum(boltzmann)
assert abs(variance / level_sum - 1) < 1e-10
displacement = np.sqrt(variance) * 1e9
tilt = displacement / bond
sigma_jitter = abs(slope * V_sigma) * tilt
nodes, node_weights = np.polynomial.hermite_e.hermegauss(20)
sampled = np.array([projected_sigma(magic + tilt * q) for q in nodes])
rms = abs(V_sigma) * np.sqrt(np.sum(node_weights * sampled**2) / np.sum(node_weights))
# The linear estimate omits curvature, of relative order tilt squared.
assert abs(rms / sigma_jitter - 1) < 0.02

zero_total = brentq(lambda t: coupling(t, V_sigma, V_pi), 0.2, 1.2)
assert abs(coupling(magic, V_sigma, V_pi) - 2 * V_pi / 3) < 1e-12
a_prism, b_prism = coefficients_pz(theta_prism)
a_magic, b_magic = coefficients_pz(magic)
ax_magic, bx_magic = coefficients_px(magic)


def show(label, value, unit="", digits=4):
    # Adding zero after rounding removes a meaningless minus sign on zero.
    print(f"{label}: {round(float(value), digits) + 0.0:.{digits}f} {unit}".rstrip())


show("Special angle from quadrature root", np.degrees(root), "deg")
show("Special angle from arccos(1/sqrt3)", np.degrees(magic), "deg")
for name, value in zip(("sigma", "pi", "delta"), weights):
    show(f"d_z2 {name} weight at special angle", value)
show("Slope of sigma coefficient there", slope, "per rad")
show("Input lattice constant", lattice, "nm", 3)
show("Input half-thickness", half_thickness, "nm", 3)
show("Input V_sigma", V_sigma, "eV", 2)
show("Input V_pi", V_pi, "eV", 2)
show("Bond length", bond, "nm")
show("Prism bond angle from normal", np.degrees(theta_prism), "deg", 2)
show("Prism sigma coefficient", a_prism)
show("Prism pi coefficient", b_prism)
show("Prism sigma contribution", a_prism * V_sigma, "eV")
show("Prism pi contribution", b_prism * V_pi, "eV")
show("Prism total p_z-d_z2 coupling", coupling(theta_prism, V_sigma, V_pi), "eV")
show("Special-angle sigma coefficient", a_magic)
show("Special-angle pi coefficient", b_magic)
show("Special-angle p_z-d_z2 coupling", coupling(magic, V_sigma, V_pi), "eV")
show("Special-angle p_x-d_z2 coupling", ax_magic * V_sigma + bx_magic * V_pi, "eV")
show("Angle where total p_z-d_z2 coupling is zero", np.degrees(zero_total), "deg", 2)
show("Lattice constant at special angle, same bond length", lattice_magic, "nm")
show("Half-thickness at special angle", height_magic, "nm")
show("In-plane strain needed", 100 * strain, "%", 2)
show("Angle between same-side bonds at special angle", bond_angle, "deg", 2)
show("Input temperature", temperature, "K", 0)
show("Input vibrational quantum", quantum, "eV", 3)
show("Input metal mass", mass_metal, "u", 0)
show("Input chalcogen mass", mass_chalcogen, "u", 0)
show("RMS transverse displacement", displacement, "nm", 5)
show("RMS bond tilt", np.degrees(tilt), "deg", 2)
show("RMS sigma coupling from tilt", sigma_jitter, "eV")
show("Gaussian model p width", width_p, "nm", 2)
show("Gaussian model d width", width_d, "nm", 2)
show("Gaussian model well width", width_well, "nm", 2)
show("Gaussian model well depth", depth, "eV", 2)
show("Gaussian model V_pi", model_pi, "eV", 3)
show("Gaussian model two-centre coupling at special angle", 2 * model_pi / 3, "eV", 3)
show("Gaussian model p_z-d_z2 overlap", overlap)
show("Three-centre term before overlap removal", three_raw, "eV", 3)
show("Three-centre term after overlap removal", three_orthogonal, "eV", 3)
print("all good")
```

Printed output:

```
Special angle from quadrature root: 54.7356 deg
Special angle from arccos(1/sqrt3): 54.7356 deg
d_z2 sigma weight at special angle: 0.0000
d_z2 pi weight at special angle: 0.6667
d_z2 delta weight at special angle: 0.3333
Slope of sigma coefficient there: -0.8165 per rad
Input lattice constant: 0.320 nm
Input half-thickness: 0.160 nm
Input V_sigma: -3.00 eV
Input V_pi: 1.40 eV
Bond length: 0.2444 nm
Prism bond angle from normal: 49.11 deg
Prism sigma coefficient: 0.0935
Prism pi coefficient: 0.6479
Prism sigma contribution: -0.2806 eV
Prism pi contribution: 0.9071 eV
Prism total p_z-d_z2 coupling: 0.6265 eV
Special-angle sigma coefficient: 0.0000
Special-angle pi coefficient: 0.6667
Special-angle p_z-d_z2 coupling: 0.9333 eV
Special-angle p_x-d_z2 coupling: -0.6600 eV
Angle where total p_z-d_z2 coupling is zero: 41.16 deg
Lattice constant at special angle, same bond length: 0.3456 nm
Half-thickness at special angle: 0.1411 nm
In-plane strain needed: 8.01 %
Angle between same-side bonds at special angle: 90.00 deg
Input temperature: 300 K
Input vibrational quantum: 0.040 eV
Input metal mass: 96 u
Input chalcogen mass: 32 u
RMS transverse displacement: 0.00579 nm
RMS bond tilt: 1.36 deg
RMS sigma coupling from tilt: 0.0580 eV
Gaussian model p width: 0.12 nm
Gaussian model d width: 0.10 nm
Gaussian model well width: 0.08 nm
Gaussian model well depth: 53.41 eV
Gaussian model V_pi: 0.939 eV
Gaussian model two-centre coupling at special angle: 0.626 eV
Gaussian model p_z-d_z2 overlap: -0.1108
Three-centre term before overlap removal: 0.158 eV
Three-centre term after overlap removal: 0.024 eV
all good
```
